# Energy-Independent Neutral-Impurity Scattering from Erginsoy's Cross-Section: test program

```python
"""Neutral-impurity scattering with Erginsoy's cross-section sigma = 20 a / k.
Result under test, for a parabolic band:
    1/tau = 20 N hbar a / m = 80 pi eps hbar^3 N / (m^2 e^2),   mu = e tau / m
N: neutral impurities per volume, a: impurity Bohr radius, m: carrier mass,
eps: permittivity, k: wave number.  G = k sigma / a is 20 if the law holds.
The law itself is compared with static-exchange scattering of a carrier by a
hydrogenic impurity, solved on a radial grid in impurity atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import spherical_jn, spherical_yn

hbar, e, m0, kB = const.hbar, const.e, const.m_e, const.k
BOX = 24.0


def radial_operator(k, l, exchange, overlap, n, polarise=False):
    """Static-exchange operator; exchange = +1 singlet, -1 triplet, 0 none.
    overlap multiplies the projector on the bound orbital (s wave only)."""
    h = BOX / n
    r = h * np.arange(1, n)
    orbital = 2 * r * np.exp(-r)
    potential = -(1 + 1 / r) * np.exp(-2 * r)
    if polarise:  # dipole polarisability 4.5, chosen cutoff radius 2
        potential += 4.5 / (2 * r**4) * np.expm1(-(r / 2)**6)
    matrix = np.diag(1 / h**2 + l * (l + 1) / (2 * r**2) + potential - k**2 / 2)
    i = np.arange(n - 2)
    matrix[i, i + 1] = matrix[i + 1, i] = -1 / (2 * h**2)
    if exchange:
        small = np.minimum.outer(r, r)
        large = np.maximum.outer(r, r)
        kernel = small**l / large**(l + 1) / (2 * l + 1)
        matrix += exchange * h * np.outer(orbital, orbital) * kernel
        if l == 0:
            matrix += overlap * h * np.outer(orbital, orbital)
    return r, orbital, matrix


def phase_shift(k, l, exchange, n=800, polarise=False):
    # Triplet: the bound orbital may be added freely to the solution, so a
    # large projector is used to select the solution orthogonal to it.
    overlap = -(1 + k**2) / 2 if exchange == 1 else 100.0
    r, _, matrix = radial_operator(k, l, exchange, overlap, n, polarise)
    h = BOX / n
    source = np.zeros(n - 1)
    source[-1] = 1 / (2 * h**2)
    u = np.append(np.linalg.solve(matrix, source), 1.0)
    r = np.append(r, BOX)
    inner = n - 1 - n // 6
    x = k * r[[inner, -1]]
    u1, u2 = u[inner], u[-1]
    s1, s2 = x * spherical_jn(l, x)
    c1, c2 = -x * spherical_yn(l, x)
    return np.arctan((u1 * s2 - u2 * s1) / (u2 * c1 - u1 * c2))


cosines, weights = np.polynomial.legendre.leggauss(12)


def angular_G(k, d0, d1, momentum):
    f = (np.exp(1j * d0) * np.sin(d0)
         + 3 * np.exp(1j * d1) * np.sin(d1) * cosines) / k
    loss = 1 - cosines if momentum else 1.0
    return k * 2 * np.pi * np.sum(weights * abs(f)**2 * loss)


def G_values(k, n=800, polarise=False, with_exchange=True):
    """Spin-averaged G: (s-wave total, s+p momentum transfer)."""
    channels = [(0.25, 1), (0.75, -1)] if with_exchange else [(1.0, 0)]
    total = transfer = 0.0
    for share, sign in channels:
        d0 = phase_shift(k, 0, sign, n, polarise)
        d1 = phase_shift(k, 1, sign, n, polarise)
        total += share * angular_G(k, d0, 0.0, False)
        transfer += share * angular_G(k, d0, d1, True)
    return total, transfer


# The bound orbital must solve the triplet equation: checks exchange terms.
k_test = 0.3
_, orbital, full = radial_operator(k_test, 0, -1, (1 + k_test**2) / 2, 800)
residual = np.max(abs(full @ orbital))
assert residual < 3e-3  # grid error is of order h^2 = 9e-4
# Multipole kernel of the p wave from the Coulomb interaction itself.
direct = 0.5 * quad(lambda x: x / np.sqrt(1.3**2 + 2.1**2 - 2 * 1.3 * 2.1 * x),
                    -1, 1)[0]
assert abs(direct - 1.3 / 2.1**2 / 3) < 1e-9
# Grid refinement.
coarse, fine = G_values(0.3, n=400)[1], G_values(0.3)[1]
assert abs(coarse / fine - 1) < 0.02
# An s wave alone relaxes momentum at its full scattering rate.
assert abs(angular_G(0.3, 1.1, 0, True) / angular_G(0.3, 1.1, 0, False) - 1) < 1e-10

k_grid = np.array([0.01, 0.02, 0.04, 0.06, 0.08, 0.1, 0.13, 0.16, 0.2, 0.25, 0.3,
                   0.35, 0.4, 0.45, 0.5, 0.6, 0.7, 0.8, 0.9, 1.0, 1.2])
G_grid = np.array([G_values(k) for k in k_grid])
window = (k_grid > 0.099) & (k_grid < 0.501)
# The law is a rounded fit. Tolerances for static exchange only: 25 % for the
# s wave, 35 % with the p wave.
assert np.max(abs(G_grid[window, 0] / 20 - 1)) < 0.25
assert np.max(abs(G_grid[window, 1] / 20 - 1)) < 0.35
# Near zero energy sigma is constant and the law fails.
sigma_low = G_grid[:2, 0] / k_grid[:2]
assert abs(sigma_low[1] / sigma_low[0] - 1) < 0.06
assert G_grid[0, 0] < 0.2 * 20

# ---- Example: rough values in the regime of phosphorus-doped silicon ----
mass_ratio, eps_r, N_cm3, T = 0.30, 11.7, 1e17, 30.0
m, eps, N = mass_ratio * m0, eps_r * const.epsilon_0, N_cm3 * 1e6

# Impurity radius and binding energy by diagonalization (nm, eV).
step = 0.01
r_nm = step * np.arange(1, 4000)
kinetic = hbar**2 / (2 * m * e) * 1e18
coulomb = e / (4 * np.pi * eps) * 1e9
level, state = eigh_tridiagonal(2 * kinetic / step**2 - coulomb / r_nm,
                                np.full(len(r_nm) - 1, -kinetic / step**2),
                                select='i', select_range=(0, 0))
a_numeric = 2 / 3 * np.sum(state[:, 0]**2 * r_nm) * 1e-9
a = 4 * np.pi * eps * hbar**2 / (m * e**2)
binding = hbar**2 / (2 * m * a**2)
assert abs(a_numeric / a - 1) < 1e-3
assert abs(-level[0] * e / binding - 1) < 1e-3


def band_energy(k, alpha=0.0):
    """alpha in 1/J; alpha = 0 is the parabolic band."""
    parabolic = hbar**2 * k**2 / (2 * m)
    return 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))


def velocity(k, alpha=0.0):
    d = 1e-4 * k
    return (band_energy(k + d, alpha) - band_energy(k - d, alpha)) / (2 * d * hbar)


def flux_rate(k, alpha=0.0):
    return N * velocity(k, alpha) * 20 * a_numeric / k


rate = 80 * np.pi * eps * hbar**3 * N / (m**2 * e**2)
tau = 1 / rate
mobility = e**3 * m / (80 * np.pi * eps * hbar**3 * N)
for ka in (0.1, 0.25, 0.5):
    assert abs(flux_rate(ka / a) / rate - 1) < 1e-3


def boltzmann_mobility(temp):
    k = np.linspace(1e-4, 7, 6000) * np.sqrt(2 * m * kB * temp) / hbar
    f = np.exp(-band_energy(k) / (kB * temp))
    drive = velocity(k)**2 / 3 / flux_rate(k) * f / (kB * temp)
    return e * np.sum(drive * k**2) / np.sum(f * k**2)


mu_numeric = [boltzmann_mobility(t) for t in (10.0, 30.0)]
assert max(abs(mu / mobility - 1) for mu in mu_numeric) < 2e-3

# Representative energy: mean energy in the transport weight E^1.5 exp(-E/kT).
E = 2.5 * kB * T
k_E = np.sqrt(2 * m * E) / hbar
v_E = hbar * k_E / m
sigma_E = 20 * a / k_E

# Non-parabolic band, alpha = 0.5 per eV (rough).
alpha = 0.5 / e
E_np = band_energy(k_E, alpha)
np_factor = flux_rate(k_E, alpha) / flux_rate(k_E)
assert abs(np_factor - 1 / (1 + 2 * alpha * E_np)) < 1e-5


def transport_average(temp):
    """Mobility with static-exchange G(k), relative to G = 20; and window weight.
    Both mobilities assume independent scattering. At this N that fails at 1 K
    and is doubtful at 10 K, so those ratios only compare the cross-sections."""
    x = np.linspace(1e-4, 30, 60000)
    ka = np.sqrt(x * kB * temp / binding)
    G = np.interp(ka, np.append(0, k_grid), np.append(0, G_grid[:, 1]))
    w = x**1.5 * np.exp(-x)
    w /= w.sum()
    return (np.sum(w * 20 / G), np.sum(w[(ka > 0.1) & (ka < 0.5)]),
            np.sum(w[ka > np.sqrt(0.75)]))


thermal = {t: transport_average(t) for t in (1.0, 10.0, T)}
assert abs(thermal[T][0] - 1) < 0.35

# Anisotropic mass (rough): conductivity and density-of-states averages.
m_long, m_trans = 0.92, 0.19
m_cond = 3 / (1 / m_long + 2 / m_trans)
m_dos = (m_long * m_trans**2)**(1 / 3)
# Radius implied by a rough actual donor binding energy.
E_donor = 0.045 * e
a_donor = hbar / np.sqrt(2 * m * E_donor)
# Thermal ionisation with slight compensation, six valleys, spin factor 2.
N_acc = 1e14 * 1e6
N_c = 12 * (m_dos * m0 * kB * T / (2 * np.pi * hbar**2))**1.5
n_one = N_c / 2 * np.exp(-E_donor / (kB * T))
b = N_acc + n_one
q = n_one * (N - N_acc)
n_free = 2 * q / (b + np.sqrt(b**2 + 4 * q))
N_ion = 2 * N_acc + n_free
# Ionised centres: classical Coulomb deflection, cut at half their spacing.
b0 = e**2 / (4 * np.pi * eps * 2 * E)
b_max = 0.5 * N_ion**(-1 / 3)
sigma_ion = b0**2 * quad(lambda y: (1 - np.cos(2 * np.arctan2(1, y))) * 2 * np.pi * y,
                         0, b_max / b0)[0]
rate_ion = N_ion * v_E * sigma_ion
# Acoustic phonons: golden rule, rough potential 9 eV, density, sound speed.
deformation, density, sound = 9.0, 2330.0, 9000.0
states = k_E**2 / (2 * np.pi**2 * hbar * v_E)
rate_ac = (2 * np.pi / hbar * (deformation * e)**2 * kB * T
           / (density * sound**2) * states)
assert rate_ion < 0.3 * rate and rate_ac < 0.3 * rate

print(f"mass {mass_ratio:.2f} m0, relative permittivity {eps_r:.1f}")
print(f"neutral donors {N_cm3:.1e} cm^-3, temperature {T:.0f} K")
print(f"Bohr radius: formula {a*1e9:.4f} nm, diagonalized {a_numeric*1e9:.4f} nm")
print(f"binding: formula {binding/e*1e3:.3f} meV, diagonalized {-level[0]*1e3:.3f} meV")
print(f"kT {kB*T/e*1e3:.3f} meV, representative energy 2.5 kT {E/e*1e3:.3f} meV")
print(f"there: k {k_E*1e-9:.4f} nm^-1, ka {k_E*a:.3f}, speed {v_E*100:.3e} cm/s")
print(f"there: cross-section 20a/k {sigma_E*1e18:.1f} nm^2")
print(f"scattering rate {rate:.4e} s^-1, lifetime {tau*1e12:.4f} ps")
for ka in (0.1, 0.25, 0.5):
    print(f"  rate from flux at ka={ka:.2f}, E={ka**2*binding/e*1e3:.3f} meV: "
          f"{flux_rate(ka/a):.4e} s^-1")
print(f"mobility {mobility*1e4:.1f} cm^2/Vs = {mobility:.4f} m^2/Vs")
print(f"mobility by k integral: 10 K {mu_numeric[0]*1e4:.1f}, "
      f"30 K {mu_numeric[1]*1e4:.1f} cm^2/Vs")
print(f"mean free path {v_E*tau*1e9:.1f} nm, k times path {k_E*v_E*tau:.2f}")
print(f"triplet-equation residual of bound orbital {residual:.1e} (atomic units)")
print(f"grid check at ka=0.3: G {coarse:.3f} (400 points), {fine:.3f} (800)")
print("G = k sigma/a (law: 20), static exchange; columns: s-wave total,")
print("  s+p momentum, same with polarisation model, same without exchange")
for ka in (0.1, 0.2, 0.3, 0.4, 0.5):
    row = G_grid[np.argmin(abs(k_grid - ka))]
    pol = G_values(ka, polarise=True)[1]
    bare = G_values(ka, with_exchange=False)[1]
    print(f"  ka={ka:.1f}: {row[0]:.2f}  {row[1]:.2f}  {pol:.2f}  {bare:.2f}")
print(f"low energy, static exchange: G(0.01) {G_grid[0,0]:.2f}, G(0.02) {G_grid[1,0]:.2f}")
print(f"  sigma/a^2 there {sigma_low[0]:.1f} and {sigma_low[1]:.1f}")
for t, (ratio, inside, above) in thermal.items():
    print(f"{t:.0f} K: mobility with static-exchange G / law {ratio:.3f}, "
          f"weight in window {inside:.3f}")
print(f"30 K weight above hydrogenic excitation threshold ka=0.866: {thermal[T][2]:.2e}")
print(f"masses: long {m_long}, transverse {m_trans}, conductivity {m_cond:.3f}, "
      f"DOS {m_dos:.3f} m0")
print(f"mobility with those two averages {mobility*1e4*m_cond/mass_ratio:.0f} and "
      f"{mobility*1e4*m_dos/mass_ratio:.0f} cm^2/Vs")
print(f"donor binding {E_donor/e*1e3:.0f} meV: radius {a_donor*1e9:.3f} nm, "
      f"rate factor {a_donor/a:.3f}")
print(f"acceptors {N_acc*1e-6:.1e}, free electrons {n_free*1e-6:.2e} cm^-3")
print(f"ionised donor fraction {(N_acc+n_free)/N:.2e}, n/Nc {n_free/N_c:.2e}")
print(f"ionised centres {N_ion*1e-6:.2e} cm^-3: rate {rate_ion:.2e} s^-1, "
      f"ratio {rate_ion/rate:.3f}")
print(f"phonon inputs: {deformation:.0f} eV, {density:.0f} kg/m^3, {sound:.0f} m/s")
print(f"acoustic phonons: rate {rate_ac:.2e} s^-1, ratio {rate_ac/rate:.3f}")
print(f"non-parabolicity {alpha*e:.1f} /eV: rate factor {np_factor:.5f}")
print(f"donor spacing N^(-1/3) {N**(-1/3)*1e9:.2f} nm, N^(1/3) a {N**(1/3)*a:.4f}")
print("done: every assertion held")
```

It prints:

```
mass 0.30 m0, relative permittivity 11.7
neutral donors 1.0e+17 cm^-3, temperature 30 K
Bohr radius: formula 2.0638 nm, diagonalized 2.0638 nm
binding: formula 29.817 meV, diagonalized 29.817 meV
kT 2.585 meV, representative energy 2.5 kT 6.463 meV
there: k 0.2256 nm^-1, ka 0.466, speed 8.705e+06 cm/s
there: cross-section 20a/k 183.0 nm^2
scattering rate 1.5928e+12 s^-1, lifetime 0.6278 ps
  rate from flux at ka=0.10, E=0.298 meV: 1.5928e+12 s^-1
  rate from flux at ka=0.25, E=1.864 meV: 1.5928e+12 s^-1
  rate from flux at ka=0.50, E=7.454 meV: 1.5928e+12 s^-1
mobility 3680.8 cm^2/Vs = 0.3681 m^2/Vs
mobility by k integral: 10 K 3680.8, 30 K 3680.8 cm^2/Vs
mean free path 54.7 nm, k times path 12.33
triplet-equation residual of bound orbital 2.7e-04 (atomic units)
grid check at ka=0.3: G 24.658 (400 points), 24.653 (800)
G = k sigma/a (law: 20), static exchange; columns: s-wave total,
  s+p momentum, same with polarisation model, same without exchange
  ka=0.1: 19.54  19.60  13.45  54.67
  ka=0.2: 23.72  24.31  21.74  42.70
  ka=0.3: 22.87  24.65  26.30  31.08
  ka=0.4: 21.12  24.24  28.96  23.44
  ka=0.5: 19.15  23.00  28.90  18.24
low energy, static exchange: G(0.01) 2.57, G(0.02) 5.10
  sigma/a^2 there 257.4 and 254.9
1 K: mobility with static-exchange G / law 1.290, weight in window 0.227
10 K: mobility with static-exchange G / law 0.835, weight in window 0.979
30 K: mobility with static-exchange G / law 0.882, weight in window 0.669
30 K weight above hydrogenic excitation threshold ka=0.866: 3.96e-03
masses: long 0.92, transverse 0.19, conductivity 0.258, DOS 0.321 m0
mobility with those two averages 3169 and 3944 cm^2/Vs
donor binding 45 meV: radius 1.680 nm, rate factor 0.814
acceptors 1.0e+14, free electrons 1.08e+13 cm^-3
ionised donor fraction 1.11e-03, n/Nc 1.24e-05
ionised centres 2.11e+14 cm^-3: rate 4.57e+10 s^-1, ratio 0.029
phonon inputs: 9 eV, 2330 kg/m^3, 9000 m/s
acoustic phonons: rate 7.64e+10 s^-1, ratio 0.048
non-parabolicity 0.5 /eV: rate factor 0.99360
donor spacing N^(-1/3) 21.54 nm, N^(1/3) a 0.0958
done: every assertion held
```
